# Fitting the Tersoff Si–C attraction factor to a formation enthalpy: a numerical check

```python
"""Tersoff attraction factor chi for Si-C bonds from the formation enthalpy.

Result under test, for zinc-blende SiC with only nearest neighbours in range:
    chi = ((D_Si + D_C - dH) / D_1) ** (1 - mu/lam)
D_Si, D_C : cohesive energies per atom of silicon and diamond (eV)
D_1       : cohesive energy of SiC per formula unit at chi = 1 (eV)
dH        : formation enthalpy per formula unit (eV), negative if stable
lam, mu   : decay constants of Si-C repulsion and attraction (1/angstrom)
The closed form is compared with explicit lattice sums of the full potential.
Harmonic vibrations then size the difference between energy and enthalpy.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar

# Published Tersoff parameters; energies in eV, lengths in angstrom.
PAR = {
    "Si": dict(A=1830.8, B=471.18, lam=2.4799, mu=1.7322, beta=1.1000e-6,
               n=0.78734, c=1.0039e5, d=16.217, h=-0.59825, R=2.7, S=3.0),
    "C": dict(A=1393.6, B=346.74, lam=3.4879, mu=2.2119, beta=1.5724e-7,
              n=0.72751, c=3.8049e4, d=4.3484, h=-0.57058, R=1.8, S=2.1)}
MASS = {"Si": 28.085, "C": 12.011}          # atomic mass units
DH = -0.7                                    # rough measured value, eV
DH_SPREAD = 0.05                             # rough spread of the input, eV
GRAPHITE_GAP = 0.02                          # rough diamond - graphite, eV
CHI_TABLE = 0.9776                           # commonly tabulated factor
TEMP = 298.15                                # K
SECOND = np.sqrt(8 / 3)                      # second / first neighbour distance
TETRA = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]]) / np.sqrt(3)
FCC = np.array([[0, 1, 1], [1, 0, 1], [1, 1, 0]]) / 2
CELLS = np.array([[i, j, k] for i in range(-3, 4) for j in range(-3, 4)
                  for k in range(-3, 4)]) @ FCC


def mix(one, two):
    p, q = PAR[one], PAR[two]
    out = {key: np.sqrt(p[key] * q[key]) for key in ("A", "B", "R", "S")}
    out.update({key: (p[key] + q[key]) / 2 for key in ("lam", "mu")})
    return out


PAIR = {(s, t): mix(s, t) for s in PAR for t in PAR}


def site_energy(center, kinds, vectors, chi):
    """Half the directed bond energies of one atom, full definition."""
    p = PAR[center]
    dist = np.sqrt((vectors ** 2).sum(axis=1))
    A, B, lam, mu, R, S = np.array(
        [[PAIR[center, k][key] for key in ("A", "B", "lam", "mu", "R", "S")]
         for k in kinds]).T
    x = np.clip((dist - R) / (S - R), 0, 1)
    cut = 0.5 + 0.5 * np.cos(np.pi * x)
    unit = vectors / dist[:, None]
    cosine = unit @ unit.T
    g = 1 + p["c"]**2 / p["d"]**2 - p["c"]**2 / (
        p["d"]**2 + (p["h"] - cosine)**2)
    np.fill_diagonal(g, 0.0)
    zeta = g @ cut
    factor = np.array([1.0 if k == center else chi for k in kinds])
    order = factor * (1 + (p["beta"] * zeta)**p["n"])**(-1 / (2 * p["n"]))
    return 0.5 * np.sum(cut * (A * np.exp(-lam * dist)
                               - order * B * np.exp(-mu * dist)))


def lattice_energy(one, two, bond, chi=1.0, shift=(0, 0, 0)):
    """Explicit energy per two-atom cell; shift displaces sublattice two."""
    a = 4 * bond / np.sqrt(3)
    offset = a * np.array([0.25, 0.25, 0.25]) + np.array(shift)
    total = 0.0
    for center, other, sign in ((one, two, 1), (two, one, -1)):
        vecs = np.vstack([a * CELLS, a * CELLS + sign * offset])
        kinds = np.array([center] * len(CELLS) + [other] * len(CELLS))
        dist = np.linalg.norm(vecs, axis=1)
        keep = (dist > 1e-8) & (dist < 3.0)
        total += site_energy(center, kinds[keep], vecs[keep], chi)
    return total


def bond_order(kind):
    p = PAR[kind]
    x = (p["h"] + 1 / 3)**2
    zeta = 3 * (1 + p["c"]**2 / p["d"]**2 - p["c"]**2 / (p["d"]**2 + x))
    return zeta, (1 + (p["beta"] * zeta)**p["n"])**(-1 / (2 * p["n"]))


def closed_well(one, two, chi=1.0):
    """Derived bond length and cohesive energy per two-atom cell."""
    q = PAIR[one, two]
    mean = (bond_order(one)[1] + bond_order(two)[1]) / 2
    r = np.log(q["lam"] * q["A"] / (q["mu"] * chi * mean * q["B"])) / (
        q["lam"] - q["mu"])
    return r, 4 * q["A"] * (q["lam"] / q["mu"] - 1) * np.exp(-q["lam"] * r)


def numeric_well(one, two, bounds, chi=1.0):
    res = minimize_scalar(lambda r: lattice_energy(one, two, r, chi),
                          bounds=bounds, method="bounded",
                          options={"xatol": 1e-7})
    return res.x, -res.fun


# Closed-form solution
r_si, cell_si = closed_well("Si", "Si")
r_c, cell_c = closed_well("C", "C")
D_si, D_c = cell_si / 2, cell_c / 2
r_one, D_one = closed_well("Si", "C")
q = PAIR["Si", "C"]
lam, mu = q["lam"], q["mu"]


def solve_chi(enthalpy):
    return ((D_si + D_c - enthalpy) / D_one)**(1 - mu / lam)


chi = solve_chi(DH)
r, D = closed_well("Si", "C", chi)
slope = -chi * (1 - mu / lam) / D
lattice = 4 * r / np.sqrt(3)
volume = lattice**3 / 4
bulk = np.sqrt(3) * lam * mu * D / (48 * r)
mean_order = (bond_order("Si")[1] + bond_order("C")[1]) / 2
r_edge = PAR["Si"]["S"] / SECOND
chi_max = lam * q["A"] / (mu * mean_order * q["B"]) * np.exp(-(lam - mu) * r_edge)
assert r < q["R"] and SECOND * r > PAR["Si"]["S"]

# Explicit lattice sums, numerical minima and root search
num_si = numeric_well("Si", "Si", (2.2, 2.6))
num_c = numeric_well("C", "C", (1.4, 1.75))
assert np.allclose(num_si, (r_si, cell_si), atol=2e-6)
assert np.allclose(num_c, (r_c, cell_c), atol=2e-6)
SIC_BOUNDS = (1.838, 2.20)


def numeric_chi(enthalpy):
    return brentq(lambda x: -numeric_well("Si", "C", SIC_BOUNDS, x)[1]
                  + (num_si[1] + num_c[1]) / 2 - enthalpy, 0.96, 1.005,
                  xtol=1e-11)


chi_numeric = numeric_chi(DH)
assert abs(chi_numeric - chi) < 1e-7
step = 0.01
slope_numeric = (numeric_chi(DH + step) - numeric_chi(DH - step)) / (2 * step)
assert abs(slope_numeric / slope - 1) < 1e-4
D_low = numeric_well("Si", "C", SIC_BOUNDS, 0.96)[1]
D_high = numeric_well("Si", "C", SIC_BOUNDS, 1.0)[1]
power = np.log(D_high / D_low) / np.log(1 / 0.96)
assert abs(power - lam / (lam - mu)) < 1e-5


def neighbour_formula(bond):
    return 4 * (q["A"] * np.exp(-lam * bond)
                - chi * mean_order * q["B"] * np.exp(-mu * bond))


inside = lattice_energy("Si", "C", 1.84, chi) - neighbour_formula(1.84)
outside = lattice_energy("Si", "C", 1.80, chi) - neighbour_formula(1.80)
assert abs(inside) < 1e-9 and abs(outside) > 1e-3
scan = np.arange(1.50, 2.501, 0.005)
scan_energy = np.array([lattice_energy("Si", "C", x, chi) for x in scan])
scan_best = scan[np.argmin(scan_energy)]

# Bulk modulus as volume times the second volume derivative
dv = 0.002
energies = [lattice_energy("Si", "C", r * (1 + s * dv)**(1 / 3), chi)
            for s in (-1, 0, 1)]
bulk_numeric = (energies[0] - 2 * energies[1] + energies[2]) / (volume * dv**2)
assert abs(bulk_numeric / bulk - 1) < 1e-3


# Harmonic vibrations: each site energy depends only on its four bond vectors
def site_hessian(center, other, bonds, factor, h=1e-3):
    hess = np.zeros((12, 12))
    for i in range(12):
        for j in range(i, 12):
            value = 0.0
            for si in (1, -1):
                for sj in (1, -1):
                    x = bonds.ravel().copy()
                    x[i] += si * h
                    x[j] += sj * h
                    value += si * sj * site_energy(
                        center, [other] * 4, x.reshape(4, 3), factor)
            hess[i, j] = hess[j, i] = value / (4 * h * h)
    return hess


class Phonons:
    def __init__(self, one, two, bond, factor=1.0):
        self.bonds = bond * TETRA
        self.a = 4 * bond / np.sqrt(3)
        self.hess = (site_hessian(one, two, self.bonds, factor),
                     site_hessian(two, one, -self.bonds, factor))
        self.root_mass = np.sqrt(np.repeat([MASS[one], MASS[two]], 3))

    def squares(self, wave):
        """Squared angular frequencies in eV / (angstrom^2 amu)."""
        dyn = np.zeros((6, 6), complex)
        for site, sign in ((0, 1), (1, -1)):
            strain = np.zeros((12, 6), complex)
            for j, vec in enumerate(self.bonds):
                rows = slice(3 * j, 3 * j + 3)
                own = slice(3 * site, 3 * site + 3)
                far = slice(3 * (1 - site), 3 * (1 - site) + 3)
                strain[rows, own] = -np.eye(3)
                strain[rows, far] = np.exp(1j * sign * wave @ vec) * np.eye(3)
            dyn += strain.conj().T @ self.hess[site] @ strain
        return np.linalg.eigvalsh(dyn / np.outer(self.root_mass, self.root_mass))

    def thermal(self, size):
        """Zero-point energy and energy at TEMP, eV per two-atom cell."""
        recip = 2 * np.pi * np.linalg.inv(self.a * FCC).T
        grid = (np.arange(size) + 0.5) / size
        sq = np.array([self.squares(np.array([x, y, z]) @ recip)
                       for x in grid for y in grid for z in grid])
        assert sq.min() > 0
        quantum = const.hbar * np.sqrt(sq * FREQ2) / const.e
        kt = const.k * TEMP / const.e
        zero = quantum.sum() / (2 * size**3)
        return np.array([zero, zero + (quantum / np.expm1(quantum / kt)).sum()
                         / size**3])


FREQ2 = const.e / (const.angstrom**2 * const.atomic_mass)
sic = Phonons("Si", "C", r, chi)
silicon = Phonons("Si", "Si", r_si)
diamond = Phonons("C", "C", r_c)

# Frozen optical displacement checks the zone-centre frequency
u = 0.002
frozen = (lattice_energy("Si", "C", r, chi, (u, 0, 0))
          + lattice_energy("Si", "C", r, chi, (-u, 0, 0))
          - 2 * lattice_energy("Si", "C", r, chi)) / u**2
reduced = MASS["Si"] * MASS["C"] / (MASS["Si"] + MASS["C"])
optical = sic.squares(np.zeros(3))[-1]
assert abs(frozen / reduced / optical - 1) < 1e-3

# Sound speeds give elastic constants and, from them, the bulk modulus
wave = 0.01
density = (MASS["Si"] + MASS["C"]) / volume
along = density * sic.squares(np.array([wave, 0, 0])) / wave**2
diag = density * sic.squares(wave * np.array([1, 1, 0]) / np.sqrt(2)) / wave**2
c44, c11 = along[0], along[2]
c12 = 2 * diag[2] - c11 - 2 * c44
assert abs((c11 + 2 * c12) / 3 / bulk - 1) < 2e-3

vib = [x.thermal(6) for x in (sic, silicon, diamond)]
coarse = [x.thermal(4) for x in (sic, silicon, diamond)]
vib_change = vib[0] - (vib[1] + vib[2]) / 2
coarse_change = coarse[0] - (coarse[1] + coarse[2]) / 2
assert np.max(abs(vib_change - coarse_change)) < 1e-3
chi_vib = solve_chi(DH - vib_change[1])
volume_si = (4 * r_si / np.sqrt(3))**3 / 8
volume_c = (4 * r_c / np.sqrt(3))**3 / 8
pv = const.atm * (volume - volume_si - volume_c) * const.angstrom**3 / const.e
GPA = const.e / const.angstrom**3 / 1e9
KJ = const.e * const.N_A / 1000

for name in ("Si", "C"):
    p = PAR[name]
    print(f"{name}: A={p['A']} eV, B={p['B']} eV, lam={p['lam']}, mu={p['mu']} 1/A")
    print(f"{name}: beta={p['beta']:.4e}, n={p['n']}, c={p['c']:.5g}, d={p['d']}")
    print(f"{name}: h={p['h']}, R={p['R']} A, S={p['S']} A")
    print(f"{name}: zeta={bond_order(name)[0]:.1f}, bond order={bond_order(name)[1]:.6f}")
print(f"Si-C: A={q['A']:.3f} eV, B={q['B']:.3f} eV")
print(f"Si-C: lam={lam:.5f}, mu={mu:.5f} 1/A")
print(f"Si-C: R={q['R']:.4f} A, S={q['S']:.4f} A")
print(f"mean Si-C bond order without chi: {mean_order:.6f}")
print(f"silicon: bond {r_si:.4f} A, cohesive energy {D_si:.4f} eV/atom")
print(f"diamond: bond {r_c:.4f} A, cohesive energy {D_c:.4f} eV/atom")
print(f"SiC at chi=1: bond {r_one:.4f} A, D_1 {D_one:.4f} eV/formula unit")
print(f"SiC formation energy at chi=1: {D_si + D_c - D_one:.4f} eV/formula unit")
print(f"input formation enthalpy: {DH:.2f} eV/formula unit = {DH * KJ:.0f} kJ/mol")
print(f"required SiC cohesive energy: {D:.4f} eV/formula unit")
print(f"exponent lam/(lam-mu): {lam / (lam - mu):.5f}; from lattice sums {power:.5f}")
print(f"exponent 1-mu/lam: {1 - mu / lam:.5f}")
print(f"chi, closed form: {chi:.6f}")
print(f"chi, lattice sum and root search: {chi_numeric:.6f}")
print(f"d chi / d enthalpy: {slope:.5f} 1/eV; numerical {slope_numeric:.5f} 1/eV")
print(f"fitted bond length: {r:.4f} A; lattice constant {lattice:.4f} A")
print(f"second-neighbour distance: {SECOND * r:.4f} A")
print(f"smallest bond length in validity window: {r_edge:.4f} A")
print(f"linear compression to window edge: {100 * (1 - r_edge / r):.2f} percent")
print(f"largest chi for closed form: {chi_max:.5f}")
print(f"lattice sum minus formula at bond 1.84 A: {inside:.1e} eV/formula unit")
print(f"lattice sum minus formula at bond 1.80 A: {outside:.4f} eV/formula unit")
print(f"lowest bond length in scan 1.50 to 2.50 A: {scan_best:.3f} A")
print(f"lowest energy in scan: {scan_energy.min():.4f} eV/formula unit")
print(f"bulk modulus: {bulk * GPA:.1f} GPa; from lattice sum {bulk_numeric * GPA:.1f} GPa")
print(f"bulk modulus from sound speeds: {(c11 + 2 * c12) / 3 * GPA:.1f} GPa")
print(f"SiC zone-centre optical frequency: {np.sqrt(optical * FREQ2) / (2e12 * np.pi):.2f} THz")
print(f"formation energy at tabulated chi {CHI_TABLE}: "
      f"{D_si + D_c - closed_well('Si', 'C', CHI_TABLE)[1]:.4f} eV/formula unit")
print(f"chi if {DH / 2:.2f} eV/atom is misread per formula unit: {solve_chi(DH / 2):.5f}")
print(f"vibrational energy at {TEMP} K, SiC: {vib[0][1]:.4f} eV/formula unit")
print(f"vibrational energy at {TEMP} K, silicon: {vib[1][1] / 2:.4f} eV/atom")
print(f"vibrational energy at {TEMP} K, diamond: {vib[2][1] / 2:.4f} eV/atom")
print(f"zero-point formation term: {vib_change[0]:.4f} eV/formula unit")
print(f"vibrational formation term at {TEMP} K: {vib_change[1]:.4f} eV/formula unit")
print(f"chi after vibrational correction: {chi_vib:.5f}; change {chi_vib - chi:.5f}")
print(f"pV formation term at 1 atm: {pv:.1e} eV/formula unit")
print(f"chi change for graphite offset {GRAPHITE_GAP} eV (rough): "
      f"{solve_chi(DH - GRAPHITE_GAP) - chi:.5f}")
print(f"chi range for input spread +/-{DH_SPREAD} eV: "
      f"{solve_chi(DH + DH_SPREAD):.5f} to {solve_chi(DH - DH_SPREAD):.5f}")
print("all good")
```

Running it gives:

```
Si: A=1830.8 eV, B=471.18 eV, lam=2.4799, mu=1.7322 1/A
Si: beta=1.1000e-06, n=0.78734, c=1.0039e+05, d=16.217
Si: h=-0.59825, R=2.7 A, S=3.0 A
Si: zeta=30673.6, bond order=0.958303
C: A=1393.6 eV, B=346.74 eV, lam=3.4879, mu=2.2119 1/A
C: beta=1.5724e-07, n=0.72751, c=38049, d=4.3484
C: h=-0.57058, R=1.8 A, S=2.1 A
C: zeta=681712.2, bond order=0.883754
Si-C: A=1597.311 eV, B=404.199 eV
Si-C: lam=2.98390, mu=1.97205 1/A
Si-C: R=2.2045 A, S=2.5100 A
mean Si-C bond order without chi: 0.921028
silicon: bond 2.3521 A, cohesive energy 4.6296 eV/atom
diamond: bond 1.5440 A, cohesive energy 7.3705 eV/atom
SiC at chi=1: bond 1.8487 A, D_1 13.1812 eV/formula unit
SiC formation energy at chi=1: -1.1811 eV/formula unit
input formation enthalpy: -0.70 eV/formula unit = -68 kJ/mol
required SiC cohesive energy: 12.7001 eV/formula unit
exponent lam/(lam-mu): 2.94895; from lattice sums 2.94895
exponent 1-mu/lam: 0.33910
chi, closed form: 0.987472
chi, lattice sum and root search: 0.987472
d chi / d enthalpy: -0.02637 1/eV; numerical -0.02637 1/eV
fitted bond length: 1.8611 A; lattice constant 4.2981 A
second-neighbour distance: 3.0392 A
smallest bond length in validity window: 1.8371 A
linear compression to window edge: 1.29 percent
largest chi for closed form: 1.01177
lattice sum minus formula at bond 1.84 A: -1.1e-14 eV/formula unit
lattice sum minus formula at bond 1.80 A: 1.4409 eV/formula unit
lowest bond length in scan 1.50 to 2.50 A: 1.860 A
lowest energy in scan: -12.7001 eV/formula unit
bulk modulus: 232.1 GPa; from lattice sum 232.1 GPa
bulk modulus from sound speeds: 232.1 GPa
SiC zone-centre optical frequency: 30.17 THz
formation energy at tabulated chi 0.9776: -0.3292 eV/formula unit
chi if -0.35 eV/atom is misread per formula unit: 0.97816
vibrational energy at 298.15 K, SiC: 0.2841 eV/formula unit
vibrational energy at 298.15 K, silicon: 0.0981 eV/atom
vibrational energy at 298.15 K, diamond: 0.2138 eV/atom
zero-point formation term: -0.0200 eV/formula unit
vibrational formation term at 298.15 K: -0.0278 eV/formula unit
chi after vibrational correction: 0.98674; change -0.00073
pV formation term at 1 atm: -3.7e-06 eV/formula unit
chi change for graphite offset 0.02 eV (rough): 0.00053
chi range for input spread +/-0.05 eV: 0.98615 to 0.98879
all good
```
